# Gel point and stoichiometric window of step-growth packaging resins

## Model and notation

A resin is mixed from two kinds of starting molecules, which we call *units*. It contains an amount $n_A$ of A units, each with molar mass $M_A$ and $f$ reactive groups of type A. It also contains an amount $n_B$ of B units, each with molar mass $M_B$ and $g$ reactive groups of type B. The functionalities $f$ and $g$ are whole numbers; both are at least 2, and at least one exceeds 2. We define

$$K=(f-1)(g-1),\qquad r=\frac{f\,n_A}{g\,n_B}.$$

Thus $K\ge 2$, and $r$ is the initial ratio of A **groups** to B **groups**, so that $r>1$ means an excess of A groups. The conversions $p_A$ and $p_B$ are the fractions of the A and B groups that have reacted. A *molecule* is a set of units connected by bonds.

The results on this page hold under the three premises of the Flory–Stockmayer model.

1. **One reaction.** Each new bond joins one A group to one B group. No other reaction takes place, no bond breaks, and no by-product is lost.
2. **Equal and independent reactivity.** Each A group has reacted with probability $p_A$ and each B group with probability $p_B$, independently of the other groups on its unit and of the molecule to which it belongs.
3. **No rings in finite molecules.** The sample is taken to be infinitely large, and each bond followed outward from a chosen unit leads to a unit not met before.

Finite molecules make up the *sol*, and units in an infinite molecule make up the *gel*. The *gel point* is the threshold conversion above which a unit belongs to the gel with nonzero probability.

## Problem 1. Counting groups

(a) Relate $p_B$ to $p_A$. (b) Find the largest value that the product $x=p_Ap_B$ can reach at a given $r$. (c) Find the masses $m_A$ and $m_B$ of the two components that give a chosen $r$.

### Solution

(a) Each bond uses one group of each type, so the amount of bonds is $fn_Ap_A=gn_Bp_B$. Dividing by $gn_B$ gives

$$p_B=r\,p_A,\qquad x=r\,p_A^2. \tag{1}$$

(b) The product $x$ rises with $p_A$, and neither conversion can exceed 1. We call the state in which one type of group is used up the *end of cure*. For $r\le1$ it has $p_A=1$ and $p_B=r$. For $r\ge1$ it has $p_B=1$ and $p_A=1/r$. The largest value of $x$ is therefore

$$x_{\rm end}=\min(r,\,1/r). \tag{2}$$

(c) The masses are $m_A=n_AM_A$ and $m_B=n_BM_B$, and the definition of $r$ gives $n_B/n_A=f/(gr)$. Hence

$$\frac{m_B}{m_A}=\frac{f\,M_B}{g\,r\,M_A}. \tag{3}$$

The mass fractions of the two kinds of unit are $w_A=m_A/(m_A+m_B)$ and $w_B=1-w_A$. By premise 1 they stay constant during cure.

## Problem 2. The branching factor

The *branch* of a group is everything that is reached by leaving its unit through that group. Choose an A group and call it generation 0. From each A group of generation $k$, cross its bond to a B unit and go on through the other bonds of that B unit to new A units. The remaining A groups of these new units form generation $k+1$. Find the mean number of groups in generation $k$ and the mean number in the whole branch.

### Solution

One passage from a generation to the next has four steps.

1. The A group is bonded to a B unit with probability $p_A$.
2. That unit has $g-1$ further B groups, since one was used to enter it.
3. Each of these is bonded to a new A unit with probability $p_B$.
4. Each new A unit has $f-1$ further A groups.

By premise 2 the factors multiply, and by premise 3 no group is counted twice. The mean number of successors of one A group is the *branching factor*

$$\lambda=(f-1)(g-1)\,p_Ap_B=K\,r\,p_A^2. \tag{4}$$

A walk that starts from a B group meets the same four factors in another order and gives the same $\lambda$.

Each group has on average $\lambda$ successors, whatever the size of its generation. Generation $k$ therefore has the mean size $\lambda^k$. The mean number of A groups in all generations together is

$$\sum_{k=0}^{\infty}\lambda^k=\frac{1}{1-\lambda}\qquad(\lambda<1), \tag{5}$$

and the sum diverges for $\lambda\ge1$.

## Problem 3. The gel point

Let $u$ be the probability that the branch of an A group is finite, and $v$ the same probability for a B group. Show that $u<1$ if and only if $\lambda>1$. Deduce the gel point and an expression for the mass fraction of gel.

### Solution

Let $u_k$ be the probability that generation $k$ is empty. Generation 0 contains the chosen group, so $u_0=0$.

Generation $k+1$ is empty in two cases. Either the chosen group is unreacted, or it has reacted and none of the $g-1$ further B groups contributes to that generation. One such B group contributes nothing if it is unreacted, or if all $f-1$ A groups behind it have an empty generation $k$ of their own. Multiplying the independent probabilities gives

$$u_{k+1}=F(u_k),\qquad F(z)=1-p_A+p_A\left(1-p_B+p_Bz^{\,f-1}\right)^{g-1}. \tag{6}$$

Each generation is finite, and an empty generation has no successors. A branch is thus finite when some generation is empty and infinite otherwise, so the $u_k$ rise to the limit $u$, which obeys $F(u)=u$.

The function $F$ is increasing on $[0,1]$. If $z^*$ is any fixed point in this interval, then $u_k\le z^*$ implies $u_{k+1}\le z^*$. Since $u_0=0$, the limit $u$ is the **smallest** fixed point in $[0,1]$.

Substitution and the chain rule give

$$F(1)=1,\qquad F'(1)=p_A(g-1)\,p_B(f-1)=\lambda.$$

For nonzero conversions, $F$ is a polynomial of degree $K\ge2$ with non-negative coefficients, so it is strictly convex on $[0,1]$. Two cases follow.

- **$\lambda\le1$.** For $z<1$ the curve lies above its tangent at $z=1$, so $F(z)>1-\lambda(1-z)\ge z$. There is no fixed point below 1, and $u=1$.
- **$\lambda>1$.** Just below $z=1$ we have $F(z)<z$, while $F(0)\ge0$. By continuity there is a fixed point in $[0,1)$, and $u<1$.

The gel point is therefore $\lambda=1$. With Eqs. (1) and (4) this is the **Flory–Stockmayer condition**

$$\boxed{\,r\,p_{A,\rm gel}^2=\frac{1}{(f-1)(g-1)}\,}\qquad p_{A,\rm gel}=\frac{1}{\sqrt{rK}},\qquad p_{B,\rm gel}=\sqrt{\frac rK}. \tag{7}$$

The branch of a B group is finite if the group is unreacted or if the $f-1$ branches behind it are finite. The equation $F(u)=u$ thus splits into the pair

$$u=1-p_A+p_Av^{\,g-1},\qquad v=1-p_B+p_Bu^{\,f-1}. \tag{8}$$

A unit belongs to the sol when all its branches are finite. This has probability $u^f$ for an A unit and $v^g$ for a B unit, so the mass fraction of gel is

$$w_{\rm gel}=1-w_Au^f-w_Bv^g. \tag{9}$$

It is zero for $\lambda\le1$ and positive for $\lambda>1$.

## Problem 4. Molar mass before the gel point

Find the mass-average molar mass $M_w$ for $\lambda<1$, and show that it diverges at the conversion given by Eq. (7).

### Solution

The mass average is the mean molar mass of the molecule that contains a unit picked at random, with a probability proportional to the mass of the unit. Let $W_A$ be the mean molar mass of the branch of an A group, and $W_B$ that of a B group. An unreacted group has a branch of zero mass. Each A group in a generation adds at most one B unit and $g-1$ A units, so Eq. (5) shows that these means are finite for $\lambda<1$.

A reacted group leads to one unit of the other kind and to the further branches of that unit:

$$W_A=p_A\left[M_B+(g-1)W_B\right],\qquad W_B=p_B\left[M_A+(f-1)W_A\right].$$

Inserting the second equation into the first gives $W_A=p_AM_B+(g-1)p_Ap_BM_A+\lambda W_A$. Solving this equation and its counterpart for $W_B$ yields

$$W_A=\frac{p_A\left[M_B+(g-1)p_BM_A\right]}{1-\lambda},\qquad W_B=\frac{p_B\left[M_A+(f-1)p_AM_B\right]}{1-\lambda}. \tag{10}$$

The picked unit is an A unit with $f$ branches with probability $w_A$, and a B unit with $g$ branches with probability $w_B$. Therefore

$$M_w=w_A\left(M_A+fW_A\right)+w_B\left(M_B+gW_B\right). \tag{11}$$

Before any reaction, this reduces to $w_AM_A+w_BM_B$. As the gel point is approached, the numerators in Eq. (10) tend to positive values, while

$$1-\lambda=1-\left(\frac{p_A}{p_{A,\rm gel}}\right)^2$$

tends to zero. Hence $M_w$ diverges as $(p_{A,\rm gel}-p_A)^{-1}$. The molar masses of the units set the prefactor of the divergence, but they do not enter its position.

## Problem 5. The stoichiometric window

(a) For which mixing ratios $r$ can a gel form? (b) Apply the result to a model diepoxide cured with a diamine that has four N–H bonds. Count each epoxide ring as an A group and each N–H bond as a B group. Assume premises 1 to 3, so that the two hydrogens on a nitrogen atom react equally and independently, and the hydroxyl groups formed take no part.

### Solution

(a) By Eqs. (2) and (4), the largest branching factor reached during cure is

$$\lambda_{\rm end}=K\min(r,\,1/r).$$

A gel forms if and only if this exceeds 1. For $r\le1$ the condition reads $Kr>1$, and for $r\ge1$ it reads $K/r>1$. Together they give the **stoichiometric window**

$$\boxed{\,\frac{1}{(f-1)(g-1)}<r<(f-1)(g-1)\,} \tag{12}$$

Outside the window, $\lambda_{\rm end}<1$, and the resin reaches the end of cure as a sol with finite $M_w$. On either edge, $\lambda_{\rm end}=1$, so $M_w$ diverges at the end of cure while the gel fraction is still zero. The edges are therefore excluded.

The window is unchanged when $r$ is replaced by $1/r$, even if $f\ne g$. By Eq. (7), the type of group in shorter supply has at the gel point the conversion

$$p_{\rm short}=\sqrt{\frac{\max(r,\,1/r)}{K}}.$$

This is smallest at $r=1$, where it equals $1/\sqrt K$, and it rises to 1 at both edges. A larger $K$ thus lowers the gel conversion and widens the window:

| $f$ | $g$ | $K$ | Gel conversion at $r=1$ | Window |
|---|---|---|---|---|
| 2 | 3 | 2 | 0.707 | $1/2<r<2$ |
| 2 | 4 | 3 | 0.577 | $1/3<r<3$ |
| 3 | 4 | 6 | 0.408 | $1/6<r<6$ |
| 4 | 4 | 9 | 0.333 | $1/9<r<9$ |

(b) The epoxy model has $f=2$ and $g=4$, so $K=3$. At $r=1$ it gels at $p_A=p_B=1/\sqrt3$, which is 0.577. It can gel if there are more than $1/3$ and fewer than 3 epoxide rings per N–H bond.

## Problem 6. The gel fraction for $f=2$, $g=4$

Solve Eq. (8) for these functionalities. Find how the gel fraction starts to grow beyond the gel point, and find $u$ at the end of cure.

### Solution

Equation (8) becomes $u=1-p_A+p_Av^3$ and $v=1-p_B+p_Bu$. Eliminating $u$ and writing $x=p_Ap_B$ gives $v=1-x+xv^3$. This cubic factorises:

$$xv^3-v+1-x=(v-1)\left(xv^2+xv+x-1\right)=0.$$

The quadratic factor vanishes when $v^2+v+1=1/x$. Its non-negative root lies below 1 for $x>1/3$, which is the condition $\lambda=3x>1$. By Problem 3 the smallest root applies, so beyond the gel point

$$v=\sqrt{\frac1x-\frac34}-\frac12,\qquad u=1-p_A+p_Av^3,\qquad w_{\rm gel}=1-w_Au^2-w_Bv^4. \tag{13}$$

At $x=1/3$ we have $v=1$ and $dv/dx=-3$. To first order in $\lambda-1$, therefore, $1-v=\lambda-1$ and $1-u=3p_{A,\rm gel}(\lambda-1)$. To the same order,

$$w_{\rm gel}=\left(6\,p_{A,\rm gel}\,w_A+4w_B\right)(\lambda-1).$$

The gel fraction thus rises continuously from zero, with a finite slope.

At the end of cure, $x=\min(r,1/r)$. For $r\le1$ we insert $p_A=1$ in the first member of Eq. (8), and for $r\ge1$ we insert $p_B=1$ in the second. This gives

$$u=v^3\quad(r\le1),\qquad u=v\quad(r\ge1). \tag{14}$$

At $r=1$ the end of cure has $x=1$, so $u=v=0$ and the whole mass is gel.

## Problem 7. A vinyl-ended silicone with a tetrafunctional Si–H crosslinker

A model silicone encapsulant consists of linear chains with one vinyl group at each end (A, $f=2$) and a crosslinker with four Si–H groups (B, $g=4$). It obeys premises 1 to 3, and its one reaction is the addition

$$\text{Si–H}+\text{CH}_2\text{=CH–Si}\;\longrightarrow\;\text{Si–CH}_2\text{–CH}_2\text{–Si}.$$

The assumed molar masses are 10000 g/mol for the chains and 300 g/mol for the crosslinker, so the numbers below are those of this model. A batch contains 100 g of chains, and $r$ is the ratio of vinyl groups to Si–H groups.

(a) Find the crosslinker mass for $r=1$ and the range of masses that can give a gel. (b) Tabulate the gel conversions and the final gel fraction across the window. (c) Compare the mixtures with $r=1/2$ and $r=2$. (d) Find $M_w$ for $r=1$ before cure and at half conversion, and for $r=1/5$ and $r=5$ at the end of cure.

### Solution

(a) Equation (3) gives

$$m_B=\frac{m_1}{r},\qquad m_1=\frac{m_AM_B}{2M_A}.$$

The balanced batch needs the crosslinker mass $m_1$, which is 1.50 g. With $K=3$, Eq. (12) becomes $1/3<r<3$, or

$$\frac{m_1}{3}<m_B<3m_1.$$

The batch can gel with more than 0.500 g and less than 4.50 g of crosslinker. Below this range the Si–H groups run out before $\lambda$ reaches 1, and above it the vinyl groups do.

(b) Equation (7) gives the vinyl conversion $1/\sqrt{3r}$ and the Si–H conversion $\sqrt{r/3}$ at the gel point. The final gel fraction follows from Eqs. (13) and (14), with $w_B=m_B/(m_A+m_B)$.

| $r$ | Crosslinker (g) | Vinyl conversion at gel point | Si–H conversion at gel point | Final $w_{\rm gel}$ |
|---|---|---|---|---|
| 1/5 | 7.50 | no gel | no gel | 0 |
| 2/5 | 3.75 | 0.913 | 0.365 | 0.684 |
| 1/2 | 3 | 0.816 | 0.408 | 0.942 |
| 1 | 1.50 | 0.577 | 0.577 | 1 |
| 2 | 0.750 | 0.408 | 0.816 | 0.620 |
| 5/2 | 0.600 | 0.365 | 0.913 | 0.324 |
| 5 | 0.300 | no gel | no gel | 0 |

(c) Both mixtures end with $x=1/2$, so both have the same $v$, equal to 0.618. By Eq. (14), the fraction $u^2$ of chains left in the sol is $v^6$ when Si–H is in excess and $v^2$ when vinyl is in excess. These fractions are 0.0557 for $r=1/2$ and 0.382 for $r=2$. The second includes the chains that have reacted at neither end, which make up $(1-p_A)^2=1/4$ of all chains.

The mixture rich in Si–H ends with the larger gel fraction, 0.942 against 0.620. Replacing $r$ by $1/r$ therefore preserves the window but changes the amount of gel.

(d) For these functionalities, Eqs. (10) and (11) give

$$M_w=w_A\left[M_A+\frac{2p_A(M_B+3p_BM_A)}{1-3p_Ap_B}\right]+w_B\left[M_B+\frac{4p_B(M_A+p_AM_B)}{1-3p_Ap_B}\right].$$

At $r=1$, $M_w$ starts at 9.86 kg/mol. At $p_A=p_B=1/2$, where $\lambda=3/4$, it is 71.4 kg/mol, and it diverges at the conversion 0.577.

The two mixtures outside the window both end with $\lambda=3/5$. For $r=1/5$ the final state has $p_A=1$ and $p_B=1/5$, and $M_w$ is 40.1 kg/mol. For $r=5$ it has $p_A=1/5$ and $p_B=1$, and $M_w$ is 40.5 kg/mol.

## Problem 8. The same silicone with inert chain ends

Let each chain end, independently of the other, carry a vinyl group with probability $\varphi$ and be inert otherwise. Take an assumed value of 0.9 for $\varphi$, and leave $M_A$ unchanged. Both $r$ and $p_A$ now refer to the vinyl groups that are present. Find the gel point and the window, in terms of $r$ and of the crosslinker mass.

### Solution

A chain entered through one end has a vinyl group at its other end with probability $\varphi$. In Eq. (6), the factor $z^{f-1}=z$ is therefore replaced by $1-\varphi+\varphi z$. The function $F$ remains a cubic with non-negative coefficients and $F(1)=1$, so the argument of Problem 3 applies with

$$\lambda=F'(1)=3\varphi\,r\,p_A^2.$$

Equations (7) and (12) then hold with $3\varphi$ in place of $K$. For $\varphi\le1/3$ no mixing ratio gives a gel. For $\varphi>1/3$,

$$p_{A,\rm gel}=\frac{1}{\sqrt{3\varphi r}},\qquad \frac{1}{3\varphi}<r<3\varphi.$$

With the assumed $\varphi$, the gel conversion at $r=1$ rises from 0.577 to 0.609, and the window narrows to values of $r$ between 0.370 and 2.70.

The amount of vinyl groups is now $2\varphi n_A$, so the crosslinker mass is $m_B=\varphi m_1/r$, with $m_1$ as defined in Problem 7. Inserting the two edges of the window gives

$$\frac{m_1}{3}<m_B<3\varphi^2m_1.$$

The lower limit does not depend on $\varphi$: when all Si–H groups have reacted, the fraction of chain ends that are bonded is $4n_B/(2n_A)$, whether the remaining ends are vinyl or inert. The upper limit falls by the factor $\varphi^2$. The model batch with inert ends can therefore gel with more than 0.500 g and less than 3.645 g of crosslinker.